# Debugging a numerical check: Why an SiO2/HfO2 Bilayer Leaks Differently Under Opposite Biases

```python
"""Polarity dependence of tunnelling through an SiO2/HfO2 bilayer.

Result under test: transmission through one fixed profile is reciprocal, but
bias reversal changes the profile. In the tunnelling exponent, to first order
in V and at the energy midway between the two Fermi levels,
    ln[T(V)/T(-V)] = 2 V (tau2*g1 - tau1*g2),
    tau_i = t_i*sqrt(m_i/(2*phi_i)),  g_i = share of V across layer i.
Electrode A touches SiO2 (layer 1), electrode B touches HfO2 (layer 2).
V > 0 sends electrons from A to B. t: thickness, m: mass, phi: barrier above
the common zero-bias Fermi level, E: total energy from the Fermi level of A,
u = k_parallel^2/2. Internal units are Hartree atomic units.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import airy, expit

HA = sc.value("Hartree energy in eV")
BOHR = sc.value("Bohr radius") * 1e9                     # nm
J_UNIT = (sc.e * sc.value("Hartree energy") / sc.hbar
          / sc.value("Bohr radius")**2 * 1e-4)           # A/cm2
FERMI_EV = 5.0
FERMI = FERMI_EV / HA

# columns: thickness nm, static permittivity, barrier eV, mass, gap eV,
# optical permittivity; rough typical values
STACK = np.array([[1.0, 3.9, 3.6, 0.5, 9.0, 2.1],
                  [2.0, 20.0, 2.0, 0.2, 5.8, 4.0]])
BIAS = 1.0


def sheet_rise(layers, sheet_cm2):
    """Electron-energy rise at the inner interface from trapped electrons."""
    sigma = sheet_cm2 * (BOHR * 1e-7)**2
    return 4 * np.pi * sigma / np.sum(layers[:, 1] / (layers[:, 0] / BOHR))


def make_profile(layers, volts, slices=60, screen_nm=0.0, sheet_cm2=0.0,
                 image=False, two_band=False):
    """Slice widths, potential energies, masses and gaps from A to B."""
    t, eps, phi, mass, gap, eps_opt = layers.T
    h = np.repeat(t / BOHR / slices, slices)
    eps = np.repeat(eps, slices)
    x = np.cumsum(h) - h / 2
    lam = screen_nm / BOHR
    series = np.cumsum(h / eps) - h / eps / 2
    g = (lam + series) / (np.sum(h / eps) + 2 * lam)
    V = volts / HA
    U = np.repeat(phi / HA, slices) - V * g
    if sheet_cm2:
        share = (t[0] / layers[0, 1]) / np.sum(t / layers[:, 1])
        U = U + sheet_rise(layers, sheet_cm2) * np.minimum(
            g / share, (1 - g) / (1 - share))
    if image:   # first image in each metal only, local optical permittivity
        U = U - (1 / x + 1 / (h.sum() - x)) / (4 * np.repeat(eps_opt, slices))
        U = np.maximum(U, -FERMI - V * g)
    gaps = np.repeat(gap / HA, slices) if two_band else np.full(h.size, np.inf)
    return h, U, np.repeat(mass, slices), gaps


def transmission(E, u, profile, bottom_in, bottom_out):
    """Flux transmission for a wave entering at the first slice."""
    h, U, mass, gap = profile
    k_in = np.sqrt(2 * (E - bottom_in - u))
    k_out = np.sqrt(2 * (E - bottom_out - u))
    psi = np.ones_like(k_out) + 0j
    w = 1j * k_out                                      # psi'/mass
    for i in range(h.size - 1, -1, -1):
        m = mass[i] * (1 - (U[i] - E) / gap[i])
        q = np.sqrt(2 * m * (U[i] - E) + 2 * u + 0j)
        c, s = np.cosh(q * h[i]), np.sinh(q * h[i])
        psi, w = psi * c - m * w * s / q, w * c - psi * q * s / m
    incident = (psi + w / (1j * k_in)) / 2
    return k_out / (k_in * np.abs(incident)**2)


def airy_transmission(layers, volts, E, u):
    """Exact solution for linear potential in each layer."""
    V = volts / HA
    t = layers[:, 0] / BOHR
    drop = V * (t / layers[:, 1]) / np.sum(t / layers[:, 1])
    start = np.concatenate([[0.0], np.cumsum(drop)])
    k_in = np.sqrt(2 * (E + FERMI - u))
    k_out = np.sqrt(2 * (E + FERMI + V - u))
    state = np.array([1.0, 1j * k_out])
    for i in range(len(t) - 1, -1, -1):
        m, phi = layers[i, 3], layers[i, 2] / HA
        a = np.cbrt(2 * m * drop[i] / t[i])

        def basis(energy):
            z = (2 * m * (energy - E) + 2 * u) / a**2
            ai, aip, bi, bip = airy(z)
            return np.array([[ai, bi], [-a * aip / m, -a * bip / m]])
        coef = np.linalg.solve(basis(phi - start[i + 1]), state)
        state = basis(phi - start[i]) @ coef
    incident = (state[0] + state[1] / (1j * k_in)) / 2
    return k_out / (k_in * abs(incident)**2)


def current(layers, volts, kelvin=0.0, nodes=48, **options):
    """Magnitude of current density in A/cm2."""
    V = volts / HA
    kT = sc.k * kelvin / sc.e / HA
    lo, hi = min(0.0, -V) - 20 * kT, max(0.0, -V) + 20 * kT
    y, wy = np.polynomial.legendre.leggauss(nodes if kelvin == 0 else 2 * nodes)
    E = (lo + hi) / 2 + (hi - lo) / 2 * y
    wE = (hi - lo) / 2 * wy
    if kelvin:
        wE = wE * (expit(-E / kT) - expit(-(E + V) / kT))
    else:
        wE = wE * np.sign(V)
    z, wz = np.polynomial.legendre.leggauss(32)
    umax = 1.0 / HA
    u, wu = umax * (z + 1) / 2, umax * wz / 2
    T = transmission(E[:, None], u[None, :], make_profile(layers, volts, **options),
                     -FERMI, -FERMI - V)
    return abs(wE @ T @ wu) / (2 * np.pi**2) * J_UNIT


def log_ratio(layers, volts, **options):
    return np.log(current(layers, volts, **options)
                  / current(layers, -volts, **options))


def shares_and_times(layers):
    t = layers[:, 0] / BOHR
    g = (t / layers[:, 1]) / np.sum(t / layers[:, 1])
    return g, t * np.sqrt(layers[:, 3] / (2 * layers[:, 2] / HA))


def linear_law(layers, volts):
    g, tau = shares_and_times(layers)
    return 2 * volts / HA * (tau[1] * g[0] - tau[0] * g[1])


def sliced_action(layers, volts, E):
    h, U, m, _ = make_profile(layers, volts, slices=800)
    return np.sum(h * np.sqrt(2 * m * (U - E)))


def trapezoid_action(layer, a_ev, b_ev):
    a, b = a_ev / HA, b_ev / HA
    return (2 / 3 * np.sqrt(2 * layer[3]) * layer[0] / BOHR
            * (a**1.5 - b**1.5) / (a - b))


# Voltage sharing and interface charge against a discrete Poisson solution
SHEET = 5e12
g, tau = shares_and_times(STACK)
n = 20
link = np.repeat(STACK[:, 1] / (STACK[:, 0] / BOHR / n), n)
matrix = (np.diag(link[:-1] + link[1:]) - np.diag(link[1:-1], 1)
          - np.diag(link[1:-1], -1))
rhs = np.zeros(2 * n - 1)
rhs[-1] = link[-1]
assert abs(np.linalg.solve(matrix, rhs)[n - 1] - g[0]) < 1e-10
rhs[:] = 0
rhs[n - 1] = 4 * np.pi * SHEET * (BOHR * 1e-7)**2
rise = sheet_rise(STACK, SHEET)
assert abs(np.linalg.solve(matrix, rhs)[n - 1] / rise - 1) < 1e-9

# Sliced propagation against Airy functions, for both bias signs
for volts in (BIAS, -BIAS):
    E0, u0 = (-0.1 - min(volts, 0)) / HA, 0.05 / HA
    sliced = transmission(np.array(E0), u0, make_profile(STACK, volts, slices=400),
                          -FERMI, -FERMI - volts / HA)
    assert abs(sliced / airy_transmission(STACK, volts, E0, u0) - 1) < 1e-3

# Reciprocity in one fixed profile, by solving from either electrode
E_test = np.linspace(-0.9, -0.05, 7)[:, None] / HA
u_test = np.array([0.0, 0.1, 0.3])[None, :] / HA
fixed = make_profile(STACK, BIAS)
from_A = transmission(E_test, u_test, fixed, -FERMI, -FERMI - BIAS / HA)
from_B = transmission(E_test, u_test, tuple(a[::-1] for a in fixed),
                      -FERMI - BIAS / HA, -FERMI)
reciprocity_error = np.max(np.abs(from_A / from_B - 1))
assert reciprocity_error < 1e-9


def midpoint_log_ratio(layers, volts):
    values = []
    for v in (volts, -volts):
        values.append(transmission(np.array(-v / 2 / HA), 0.0,
                                   make_profile(layers, v, slices=400),
                                   -FERMI, -FERMI - v / HA))
    return np.log(values[0] / values[1])


T_mid_plus = airy_transmission(STACK, BIAS, -BIAS / 2 / HA, 0.0)
T_mid_minus = airy_transmission(STACK, -BIAS, BIAS / 2 / HA, 0.0)
assert T_mid_plus > 2 * T_mid_minus

# Exponent law against actions, then against exact transmission. Doubling the
# thickness at fixed bias cancels the thickness-independent prefactor.
small = 0.1
action_difference = 2 * (sliced_action(STACK, -small, small / 2 / HA)
                         - sliced_action(STACK, small, -small / 2 / HA))
assert abs(action_difference / linear_law(STACK, small) - 1) < 2e-3
double, quadruple = STACK.copy(), STACK.copy()
double[:, 0] *= 2
quadruple[:, 0] *= 4
growth = midpoint_log_ratio(quadruple, small) - midpoint_log_ratio(double, small)
law_growth = linear_law(quadruple, small) - linear_law(double, small)
assert abs(growth / law_growth - 1) < 0.02

# Finite-bias actions at the Fermi level of the injecting electrode
V1, V2 = BIAS * g
p1, p2 = STACK[:, 2]
edges_A = (p1, p1 - V1, p2 - V1, p2 - BIAS)
edges_B = (p2, p2 - V2, p1 - V2, p1 - BIAS)
S_A = (trapezoid_action(STACK[0], *edges_A[:2])
       + trapezoid_action(STACK[1], *edges_A[2:]))
S_B = (trapezoid_action(STACK[1], *edges_B[:2])
       + trapezoid_action(STACK[0], *edges_B[2:]))
assert abs(S_A / sliced_action(STACK, BIAS, 0.0) - 1) < 1e-5
assert abs(S_B / sliced_action(STACK, -BIAS, BIAS / HA) - 1) < 1e-5

# Full currents: convergence, stack reversal and low-bias behaviour
J_A, J_B = current(STACK, BIAS), current(STACK, -BIAS)
reference = np.log(J_A / J_B)
assert abs(current(STACK, BIAS, nodes=80, slices=150) / J_A - 1) < 2e-3
assert abs(current(STACK[::-1], -BIAS) / J_A - 1) < 1e-8
low_ratio = log_ratio(STACK, small)
assert abs(2 * log_ratio(STACK, small / 2) / low_ratio - 1) < 0.01
assert abs(low_ratio / linear_law(STACK, small) - 1) < 0.15
assert abs(reference / linear_law(STACK, BIAS) - 1) < 0.25

# Controls separating the causes
equal_eps, equal_barrier, compensated = STACK.copy(), STACK.copy(), STACK.copy()
equal_eps[1, 1] = STACK[0, 1]
equal_barrier[1, 2:4] = STACK[0, 2:4]
uniform = equal_barrier.copy()
uniform[1, 1] = STACK[0, 1]
compensated[1, 1] = STACK[0, 1] * np.sqrt(STACK[0, 3] / STACK[0, 2]
                                       / (STACK[1, 3] / STACK[1, 2]))
trilayer = np.array([STACK[0], STACK[1], STACK[0]])
trilayer[[0, 2], 0] /= 2
R_eps, R_barrier, R_uniform, R_comp, R_tri = [
    log_ratio(s, BIAS) for s in
    (equal_eps, equal_barrier, uniform, compensated, trilayer)]
assert abs(R_uniform) < 1e-8 and abs(R_tri) < 1e-8
assert abs(R_eps) < 0.25 * reference
assert R_barrier > 0.5 * reference
assert abs(R_comp) < 0.15 * reference

# Changes to the basic model: added effects and a lighter HfO2 mass
density = (2 * FERMI)**1.5 / (3 * np.pi**2)
screen_nm = np.sqrt(2 * FERMI / (3 * 4 * np.pi * density)) * BOHR
light = STACK.copy()
light[1, 3] = 0.1
effects = [("400 K", STACK, dict(kelvin=400.0)),
           ("metal image forces", STACK, dict(image=True)),
           ("two-band dispersion", STACK, dict(two_band=True)),
           ("electrode screening", STACK, dict(screen_nm=screen_nm)),
           ("trapped interface electrons", STACK, dict(sheet_cm2=SHEET)),
           ("HfO2 mass 0.1", light, {})]

TRAPS, ATTEMPT = 1e12, 1e13                            # cm-2, s-1


def trap_current(volts):
    """Elastic two-step flow; level at the Fermi energy when V = 0."""
    ns = 60
    h, U, m, _ = make_profile(STACK, volts, slices=ns)
    cut = ns + ns // 2
    level = (U[cut - 1] + U[cut]) / 2 - STACK[1, 2] / HA
    decay = h * np.sqrt(2 * m * np.maximum(U - level, 0))
    pA, pB = np.exp(-2 * decay[:cut].sum()), np.exp(-2 * decay[cut:].sum())
    return sc.e * TRAPS * ATTEMPT * pA * pB / (pA + pB)


BREAKDOWN = 15.0                                        # MV/cm, rough input
field = 10 * BIAS * g / STACK[:, 0]

print("A = electrons enter at SiO2 side; B = at HfO2 side")
for name, row in zip(("SiO2", "HfO2"), STACK):
    print(f"{name}: t {row[0]:.1f} nm, permittivity {row[1]:.1f}, "
          f"barrier {row[2]:.1f} eV, mass {row[3]:.1f} m_e")
print(f"Electrode Fermi energy above band bottom: {FERMI_EV:.1f} eV")
print(f"Bias magnitude: {BIAS:.1f} V")
print(f"Voltage shares SiO2, HfO2: {g[0]:.3f}, {g[1]:.3f}")
print(f"Fields SiO2, HfO2: {field[0]:.2f}, {field[1]:.2f} MV/cm")
print(f"tau1, tau2: {tau[0]:.2f}, {tau[1]:.2f} atomic units")
print("A barrier edges, SiO2 then HfO2: "
      + ", ".join(f"{b:.2f}" for b in edges_A) + " eV")
print("B barrier edges, HfO2 then SiO2: "
      + ", ".join(f"{b:.2f}" for b in edges_B) + " eV")
print(f"Actions S_A, S_B: {S_A:.3f}, {S_B:.3f} (units of hbar)")
print(f"Exponential ratio exp[2(S_B-S_A)]: {np.exp(2*(S_B-S_A)):.2f}")
print(f"Largest relative reciprocity error: {reciprocity_error:.1e}")
print(f"Mid-window T at +1 V, -1 V: {T_mid_plus:.3e}, {T_mid_minus:.3e}")
print(f"Linear law ln ratio at 1 V: {linear_law(STACK, BIAS):.3f}")
print(f"Linear law ratio at 1 V: {np.exp(linear_law(STACK, BIAS)):.2f}")
print(f"Thickness-doubling test, exact/law: {growth/law_growth:.4f}")
for v in (0.1, 0.5, 1.0):
    a, b = current(STACK, v), current(STACK, -v)
    print(f"{v:.1f} V: J_A {a:.3e}, J_B {b:.3e} A/cm2, "
          f"ratio {a/b:.3f}, ln {np.log(a/b):.3f}")
print("Controls at 1 V, ln(J_A/J_B):")
print(f"  equal permittivities (3.9): {R_eps:.3f}")
print(f"  equal barriers and masses (SiO2 values): {R_barrier:.3f}")
print(f"  uniform film: {abs(R_uniform):.1e} (magnitude)")
print(f"  SiO2/HfO2/SiO2, 0.5/2/0.5 nm: {abs(R_tri):.1e} (magnitude)")
print(f"  compensating permittivity {compensated[1, 1]:.2f}: {R_comp:.3f}")
print("Changes to the basic model at 1 V, one at a time:")
for name, layers, options in effects:
    a, b = current(layers, BIAS, **options), current(layers, -BIAS, **options)
    assert np.isfinite(a) and np.isfinite(b) and min(a, b) > 0
    print(f"  {name}: J_A {a:.2e}, J_B {b:.2e} A/cm2, ratio {a/b:.2f}")
print(f"Screening length per electrode: {screen_nm:.3f} nm")
print(f"Interface electrons: {SHEET:.1e} cm-2, energy rise {rise*HA:.3f} eV")
print(f"Gaps for two-band case: {STACK[0,4]:.1f}, {STACK[1,4]:.1f} eV")
print(f"Optical permittivities for images: {STACK[0,5]:.1f}, {STACK[1,5]:.1f}")
print(f"Trap inputs: {TRAPS:.0e} cm-2 at mid-HfO2, {ATTEMPT:.0e} s-1, "
      f"depth {STACK[1,2]:.1f} eV")
print(f"Trap path alone, A and B: {trap_current(BIAS):.2e}, "
      f"{trap_current(-BIAS):.2e} A/cm2")
print(f"Rough thin-SiO2 breakdown field (input): {BREAKDOWN:.0f} MV/cm")
print(f"SiO2 field / rough breakdown field: {field[0]/BREAKDOWN:.2f}")
print("ALL CHECKS PASSED")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 239, in <module>
    assert abs(R_uniform) < 1e-8 and abs(R_tri) < 1e-8
                                     ^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The uniform-film control was entered as a 1 nm row and a 2 nm row with equal numbers of slices, so its numerical grid was not mirror symmetric and discretization error gave it a small false polarity. The traceback marks the last part of the joined assertion, which need not be the part that failed; the trilayer already has a mirror-symmetric grid. The same 3 nm uniform film is now entered as three equal 1 nm rows, and the two controls have separate assertions. The physics, the tested quantities and the 1e-8 tolerances are unchanged, and no other case is altered.

Diff:

```diff
@@ -228,6 +228,7 @@
 equal_eps[1, 1] = STACK[0, 1]
 equal_barrier[1, 2:4] = STACK[0, 2:4]
-uniform = equal_barrier.copy()
-uniform[1, 1] = STACK[0, 1]
+# Three equal 1 nm rows make the slice grid of the 3 nm film mirror symmetric
+uniform = np.array([STACK[0], STACK[0], STACK[0]])
+assert abs(uniform[:, 0].sum() - STACK[:, 0].sum()) < 1e-12
 compensated[1, 1] = STACK[0, 1] * np.sqrt(STACK[0, 3] / STACK[0, 2]
                                        / (STACK[1, 3] / STACK[1, 2]))
@@ -237,5 +238,6 @@
     log_ratio(s, BIAS) for s in
     (equal_eps, equal_barrier, uniform, compensated, trilayer)]
-assert abs(R_uniform) < 1e-8 and abs(R_tri) < 1e-8
+assert abs(R_uniform) < 1e-8, f"uniform film: {R_uniform:.3e}"
+assert abs(R_tri) < 1e-8, f"symmetric trilayer: {R_tri:.3e}"
 assert abs(R_eps) < 0.25 * reference
 assert R_barrier > 0.5 * reference
@@ -298,5 +300,5 @@
 print(f"  equal permittivities (3.9): {R_eps:.3f}")
 print(f"  equal barriers and masses (SiO2 values): {R_barrier:.3f}")
-print(f"  uniform film: {abs(R_uniform):.1e} (magnitude)")
+print(f"  uniform 3 nm film: {abs(R_uniform):.1e} (magnitude)")
 print(f"  SiO2/HfO2/SiO2, 0.5/2/0.5 nm: {abs(R_tri):.1e} (magnitude)")
 print(f"  compensating permittivity {compensated[1, 1]:.2f}: {R_comp:.3f}")
```

The mended program passes:

```
A = electrons enter at SiO2 side; B = at HfO2 side
SiO2: t 1.0 nm, permittivity 3.9, barrier 3.6 eV, mass 0.5 m_e
HfO2: t 2.0 nm, permittivity 20.0, barrier 2.0 eV, mass 0.2 m_e
Electrode Fermi energy above band bottom: 5.0 eV
Bias magnitude: 1.0 V
Voltage shares SiO2, HfO2: 0.719, 0.281
Fields SiO2, HfO2: 7.19, 1.40 MV/cm
tau1, tau2: 25.98, 44.08 atomic units
A barrier edges, SiO2 then HfO2: 3.60, 2.88, 1.28, 1.00 eV
B barrier edges, HfO2 then SiO2: 2.00, 1.72, 3.32, 2.60 eV
Actions S_A, S_B: 11.408, 12.476 (units of hbar)
Exponential ratio exp[2(S_B-S_A)]: 8.47
Largest relative reciprocity error: 2.7e-15
Mid-window T at +1 V, -1 V: 2.494e-11, 3.800e-12
Linear law ln ratio at 1 V: 1.795
Linear law ratio at 1 V: 6.02
Thickness-doubling test, exact/law: 1.0000
0.1 V: J_A 8.425e-04, J_B 7.067e-04 A/cm2, ratio 1.192, ln 0.176
0.5 V: J_A 7.939e-03, J_B 3.222e-03 A/cm2, ratio 2.464, ln 0.902
1.0 V: J_A 5.642e-02, J_B 8.233e-03 A/cm2, ratio 6.853, ln 1.925
Controls at 1 V, ln(J_A/J_B):
  equal permittivities (3.9): -0.142
  equal barriers and masses (SiO2 values): 2.271
  uniform 3 nm film: 9.7e-15 (magnitude)
  SiO2/HfO2/SiO2, 0.5/2/0.5 nm: 6.7e-16 (magnitude)
  compensating permittivity 4.60: 0.058
Changes to the basic model at 1 V, one at a time:
  400 K: J_A 6.05e-02, J_B 8.70e-03 A/cm2, ratio 6.95
  metal image forces: J_A 1.44e+00, J_B 1.81e-01 A/cm2, ratio 7.92
  two-band dispersion: J_A 3.16e+00, J_B 1.17e+00 A/cm2, ratio 2.70
  electrode screening: J_A 4.30e-02, J_B 1.02e-02 A/cm2, ratio 4.22
  trapped interface electrons: J_A 4.70e-02, J_B 6.99e-03 A/cm2, ratio 6.72
  HfO2 mass 0.1: J_A 8.01e-01, J_B 2.24e-01 A/cm2, ratio 3.57
Screening length per electrode: 0.060 nm
Interface electrons: 5.0e+12 cm-2, energy rise 0.065 eV
Gaps for two-band case: 9.0, 5.8 eV
Optical permittivities for images: 2.1, 4.0
Trap inputs: 1e+12 cm-2 at mid-HfO2, 1e+13 s-1, depth 2.0 eV
Trap path alone, A and B: 9.38e-04, 8.00e-03 A/cm2
Rough thin-SiO2 breakdown field (input): 15 MV/cm
SiO2 field / rough breakdown field: 0.48
ALL CHECKS PASSED
```
